# Recursive Green Functions for the Two States of a Ferroelectric Junction: verification in Python

```python
"""Two resistance states of a ferroelectric tunnel junction.

Result under test: a slice-by-slice recursion yields the corner blocks of the
Green function G = (E - H - Sigma_L - Sigma_R)^-1. They give transmission
T = Tr[Gamma_R G_N1 Gamma_L G_N1^+] and reflection R from
r = -1 + i sqrt(Gamma_L) G_11 sqrt(Gamma_L), with R + T = open channels.
H: chain Hamiltonian; Sigma: lead self-energies; Gamma = i(Sigma - Sigma^+).
Energies in eV from the left Fermi level, lengths in nm, P and D in C/m^2.
Positive P points from the left to the right electrode. Transverse kinetic
energy q is hbar^2 k^2 / (2 m_e), so a layer of mass m contributes q/m.
Material parameters are rough typical values, not computed properties.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import digamma

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
EPS0, QE = const.epsilon_0, const.e
# electrodes: Fermi energy above band bottom (eV), mass (m_e), permittivity
LEFT = (5.0, 1.0, 5.0)       # TiN-like metal
RIGHT = (1.0, 0.4, 9.0)      # degenerate conducting oxide
THICK, BARRIER, MASS_F, EPS_F = 4.0, 2.0, 0.2, 30.0
POL = 0.07
GAP, EPS_FAST = 5.5, 4.5     # oxide gap (eV), fast permittivity
COERCIVE, BREAKDOWN = 1.5, 4.5   # rough fields, MV/cm
STEP, READ, TEMP = 0.025, 0.1, 300.0
# conductance per area for one eV of fully open transverse energy, S/cm^2/eV
PREF = 2 * QE**2 / const.h / (4 * np.pi * KIN) * 1e14


def density(electrode):
    fermi, mass, _ = electrode
    return (fermi * mass / KIN)**1.5 / (3 * np.pi**2) * 1e27


def screening_length(electrode):
    fermi, _, eps = electrode
    return np.sqrt(2 * eps * EPS0 * fermi / (3 * density(electrode) * QE)) * 1e9


def electrostatics(pol, bias=0.0, left=LEFT, right=RIGHT):
    """Return D, left rise, right fall (eV), and both screening lengths."""
    len_l, len_r = screening_length(left), screening_length(right)
    series = len_l / left[2] + len_r / right[2] + THICK / EPS_F
    disp = (pol * THICK / EPS_F - bias * EPS0 * 1e9) / series
    unit = disp * 1e-9 / EPS0
    return disp, unit * len_l / left[2], unit * len_r / right[2], len_l, len_r


def band_edge(fields, step=STEP, bias=0.0, left=LEFT, right=RIGHT, pad=(2., 6.)):
    """Cell-centred positions, band edge and mass; interfaces lie on cell faces."""
    _, rise, fall, len_l, len_r = fields
    number = round((pad[0] + THICK + pad[1]) / step)
    x = (np.arange(number) + 0.5) * step - pad[0]
    edge_l = -left[0] + rise * np.exp(np.minimum(x, 0) / len_l)
    edge_r = -right[0] - bias - fall * np.exp(-np.maximum(x - THICK, 0) / len_r)
    edge_f = BARRIER + rise - (rise + fall + bias) * x / THICK
    edge = np.where(x < 0, edge_l, np.where(x > THICK, edge_r, edge_f))
    mass = np.where(x < 0, left[1], np.where(x > THICK, right[1], MASS_F))
    return x, edge, mass


def bond_hoppings(mass, step):
    padded = np.concatenate(([mass[0]], mass, [mass[-1]]))
    return KIN / (0.5 * (padded[1:] + padded[:-1]) * step**2)


def lead(energy, bottom, mass, transverse, step):
    """Self-energy, square root of Gamma, projector on open modes, their number."""
    hop = KIN / (mass * step**2)
    q, vec = np.linalg.eigh(transverse)
    cosine = 1 + (bottom + q / mass - energy) / (2 * hop)
    is_open = np.abs(cosine) < 1
    root = np.sqrt(np.abs(1 - cosine**2))
    phase = cosine + np.where(is_open, 1j * root, -np.sign(cosine) * root)
    dagger = np.conj(np.swapaxes(vec, -1, -2))

    def rotate(values):
        return (vec * values[:, None, :]) @ dagger
    gamma = np.where(is_open, 2 * hop * root, 0.0)
    return (rotate(-hop * phase), rotate(np.sqrt(gamma)),
            rotate(is_open.astype(float)), is_open.sum(axis=1))


def scatter(edge, mass, transverse, energy=0.0, step=STEP, loss=0.0):
    """Recursive Green function for a batch of transverse matrices.
    Returns T, R from left, R from right, open channels left and right."""
    edge = edge.reshape(len(mass), -1)
    hop = bond_hoppings(mass, step)
    eye = np.eye(edge.shape[1])
    sig_l, root_l, open_l, num_l = lead(energy, edge[0].mean(), mass[0],
                                        transverse, step)
    sig_r, root_r, open_r, num_r = lead(energy, edge[-1].mean(), mass[-1],
                                        transverse, step)

    def block(n):
        return ((energy + 1j * loss - hop[n] - hop[n + 1]) * eye
                - np.diag(edge[n]) - transverse / mass[n])
    green = np.linalg.inv(block(0) - sig_l)
    near, across, back = green, green, green
    last = len(mass) - 1
    for n in range(1, last + 1):
        inverse = block(n) - hop[n]**2 * green
        if n == last:
            inverse = inverse - sig_r
        green = np.linalg.inv(inverse)
        near = near + hop[n]**2 * (back @ green @ across)
        across = -hop[n] * (green @ across)
        back = -hop[n] * (back @ green)

    def power(amplitude):
        return np.sum(np.abs(amplitude)**2, axis=(1, 2))
    return (power(root_r @ across @ root_l),
            power(-open_l + 1j * root_l @ near @ root_l),
            power(-open_r + 1j * root_r @ green @ root_r), num_l, num_r)


def full_inverse(edge, mass, transverse, energy=0.0, step=STEP, loss=0.0):
    """Assemble the whole Hamiltonian, invert it, and return T, G, Gamma_L."""
    edge = edge.reshape(len(mass), -1)
    width = edge.shape[1]
    hop = bond_hoppings(mass, step)
    chain = (np.diag(hop[1:] + hop[:-1]) - np.diag(hop[1:-1], 1)
             - np.diag(hop[1:-1], -1))
    ham = (np.kron(chain, np.eye(width)) + np.diag(edge.ravel())
           + np.kron(np.diag(1 / mass), transverse)).astype(complex)
    sig_l = lead(energy, edge[0].mean(), mass[0], transverse[None], step)[0][0]
    sig_r = lead(energy, edge[-1].mean(), mass[-1], transverse[None], step)[0][0]
    ham[:width, :width] += sig_l
    ham[-width:, -width:] += sig_r
    green = np.linalg.inv((energy + 1j * loss) * np.eye(len(ham)) - ham)
    gam_l = 1j * (sig_l - sig_l.conj().T)
    gam_r = 1j * (sig_r - sig_r.conj().T)
    corner = green[-width:, :width]
    trans = np.trace(gam_r @ corner @ gam_l @ corner.conj().T).real
    return trans, green, gam_l


def precise_one_minus_r(edge, mass, q, step=STEP):
    """1 - R at the Fermi level from a 40-digit wave recursion, no Green function."""
    mp.mp.dps = 40
    u = [mp.mpf(float(v)) for v in edge]
    m = [mp.mpf(float(v)) for v in mass]
    ext = [m[0]] + m + [m[-1]]
    scale = 2 * mp.mpf(float(KIN)) / mp.mpf(step)**2
    hop = [scale / (ext[i] + ext[i + 1]) for i in range(len(ext) - 1)]
    q = mp.mpf(q)

    def phase(i, t):
        cosine = 1 + (u[i] + q / m[i]) / (2 * t)
        return cosine + mp.mpc(0, 1) * mp.sqrt(1 - cosine**2)
    after, here = phase(-1, hop[-1]), mp.mpc(1)
    for n in range(len(m) - 1, -1, -1):
        before = ((hop[n] + hop[n + 1] + u[n] + q / m[n]) * here
                  - hop[n + 1] * after) / hop[n]
        after, here = here, before
    turn = phase(0, hop[0])
    incoming = (here - after * turn) / (1 / turn - turn)
    return float(1 - abs((after - incoming) / incoming)**2)


def channel_sum(edge, mass, step=STEP, energy=0.0, bias=0.0, left=LEFT,
                right=RIGHT, points=32):
    """Integral of T over transverse energy q, in eV."""
    top = min(left[1] * (energy + left[0]), right[1] * (energy + bias + right[0]))
    node, weight = np.polynomial.legendre.leggauss(points)
    q = 0.5 * top * (node + 1)
    trans = scatter(edge, mass, q[:, None, None], energy, step)[0]
    return 0.5 * top * np.sum(weight * trans)


def conductance(fields, **options):
    """Small-bias conductance per area at zero temperature, S/cm^2."""
    shape = {k: options[k] for k in ("step", "left", "right", "pad")
             if k in options}
    rest = {k: options[k] for k in ("step", "left", "right", "points")
            if k in options}
    _, edge, mass = band_edge(fields, **shape)
    return PREF * channel_sum(edge, mass, **rest)


def current(pol, bias, points):
    """Zero-temperature current density at finite bias, A/cm^2."""
    _, edge, mass = band_edge(electrostatics(pol, bias), bias=bias)
    node, weight = np.polynomial.legendre.leggauss(points)
    return PREF * sum(0.5 * bias * w * channel_sum(
        edge, mass, energy=0.5 * bias * (s - 1), bias=bias)
        for s, w in zip(node, weight))


def surface_drop(disp, electrode, accumulates):
    """Nonlinear Thomas-Fermi potential drop (V) carrying displacement disp."""
    fermi, _, eps = electrode
    sign = 1 if accumulates else -1
    target = disp**2 / (2 * eps * EPS0 * density(electrode) * QE * fermi)
    return fermi * brentq(lambda u: 0.4 * ((1 + sign * u)**2.5 - 1)
                          - sign * u - target, 0, 0.99)


def nonlinear_fields(pol):
    sign, size = np.sign(pol), abs(pol)

    def drops(disp):
        return (surface_drop(disp, LEFT, sign < 0),
                surface_drop(disp, RIGHT, sign > 0))
    disp = brentq(lambda d: sum(drops(d)) + (d - size) * THICK / EPS_F
                  * 1e-9 / EPS0, 1e-3 * size, size)
    rise, fall = drops(disp)
    return (sign * disp, sign * rise, sign * fall,
            LEFT[2] * EPS0 * rise / disp * 1e9, RIGHT[2] * EPS0 * fall / disp * 1e9)


def poisson_shifts(pol, h=0.01, pad=(2., 6.)):
    """Interface electron-energy shifts from a finite-volume Poisson solution."""
    first, film = round(pad[0] / h), round(THICK / h)
    faces = first + film + round(pad[1] / h)
    index = np.arange(faces)
    in_l, in_r = index < first, index >= first + film
    eps = np.where(in_l, LEFT[2], np.where(in_r, RIGHT[2], EPS_F))
    screen = np.where(in_l, LEFT[2] / screening_length(LEFT)**2,
                      np.where(in_r, RIGHT[2] / screening_length(RIGHT)**2, 0))
    pol_face = np.where(in_l | in_r, 0.0, pol * 1e-9 / EPS0)
    bands = np.zeros((3, faces - 1))
    bands[0, 1:] = eps[1:-1] / h
    bands[2, :-1] = eps[1:-1] / h
    bands[1] = -(eps[1:] + eps[:-1]) / h - h * 0.5 * (screen[1:] + screen[:-1])
    phi = solve_banded((1, 1), bands, np.diff(pol_face))
    return -phi[first - 1], phi[first + film - 1]


# electrostatics against an independent Poisson solution
low, high = electrostatics(POL), electrostatics(-POL)
assert np.allclose(poisson_shifts(POL), low[1:3], rtol=2e-3)
weak = electrostatics(0.01 * POL)
assert np.allclose(nonlinear_fields(0.01 * POL)[1:3], weak[1:3], rtol=1e-2)

# recursion against full inversion and against the 40-digit wave recursion
profiles = {"low": band_edge(low), "high": band_edge(high)}
single, inversion_error, precise_error = {}, 0.0, 0.0
for name, (_, edge, mass) in profiles.items():
    for q in (0.0, 0.05):
        result = scatter(edge, mass, np.array([[[q]]]))
        trans, refl = result[0][0], result[1][0]
        dense = full_inverse(edge, mass, np.array([[q]]))[0]
        precise = precise_one_minus_r(edge, mass, q)
        inversion_error = max(inversion_error, abs(trans / dense - 1))
        precise_error = max(precise_error, abs(trans / precise - 1))
        assert abs(refl + trans - 1) < 1e-10
        if q == 0.0:
            single[name] = (trans, refl, abs(refl + trans - 1))
assert inversion_error < 1e-6 and precise_error < 1e-6

# sum rule where transmission is large, and its failure under absorption
ABOVE, COARSE, LOSS = 2.6, 0.1, 0.02
_, edge_c, mass_c = band_edge(low, step=COARSE)
clear = scatter(edge_c, mass_c, np.zeros((1, 1, 1)), ABOVE, COARSE)
assert clear[0][0] > 0.1 and abs(clear[0][0] + clear[1][0] - 1) < 1e-9
lossy = scatter(edge_c, mass_c, np.zeros((1, 1, 1)), ABOVE, COARSE, LOSS)
_, green_c, gam_c = full_inverse(edge_c, mass_c, np.zeros((1, 1)), ABOVE,
                                 COARSE, LOSS)
absorbed = 2 * LOSS * np.sum(np.abs(green_c[:, 0])**2) * gam_c[0, 0].real
missing = 1 - lossy[0][0] - lossy[1][0]
assert absorbed > 1e-3 and abs(missing - absorbed) < 1e-9

# two opposite domains side by side: coupled channels, one closed on the right
WIDTH, SPACING = 6, 0.3
ring = 2 * np.eye(WIDTH) - np.roll(np.eye(WIDTH), 1, 0) - np.roll(np.eye(WIDTH), -1, 0)
ring *= KIN / SPACING**2
edge_h = band_edge(high, step=COARSE)[1]
edge_d = np.column_stack([edge_c] * 3 + [edge_h] * 3)
domain = scatter(edge_d, mass_c, ring[None], ABOVE, COARSE)
domain_full = full_inverse(edge_d, mass_c, ring, ABOVE, COARSE)[0]
assert abs(domain[0][0] / domain_full - 1) < 1e-8
assert domain[4][0] < WIDTH
assert abs(domain[0][0] + domain[1][0] - domain[3][0]) < 1e-8
assert abs(domain[0][0] + domain[2][0] - domain[4][0]) < 1e-8

# continuum rectangular barrier with mass jumps
Q_TEST = 0.1
flat = electrostatics(0.0)
rect = []
for step in (STEP, STEP / 2):
    _, edge, mass = band_edge(flat, step=step)
    rect.append(scatter(edge, mass, np.array([[[Q_TEST]]]), 0.0, step)[0][0])
v_l, v_r = [np.sqrt((f - Q_TEST / m) / m) for f, m, _ in (LEFT, RIGHT)]
w_f = np.sqrt((BARRIER + Q_TEST / MASS_F) / MASS_F)
arg = np.sqrt((MASS_F * BARRIER + Q_TEST) / KIN) * THICK
rect_exact = 4 * v_l * v_r * w_f**2 / (
    (w_f * (v_l + v_r) * np.cosh(arg))**2
    + ((v_l * v_r - w_f**2) * np.sinh(arg))**2)
rect_limit = (4 * rect[1] - rect[0]) / 3
assert abs(rect_limit / rect_exact - 1) < 2e-3

# conductances, convergence, and explicit sum over momenta in a periodic box
g_low, g_high = conductance(low), conductance(high)
ratio = g_low / g_high
fine = [conductance(f, step=STEP / 2) for f in (low, high)]
mesh_shift = max(abs(fine[0] / g_low - 1), abs(fine[1] / g_high - 1))
ratio_shift = fine[0] / fine[1] / ratio - 1
quad_shift = conductance(low, points=64) / g_low - 1
pad_shift = conductance(high, pad=(4., 12.)) / g_high - 1
assert mesh_shift < 0.03 and abs(quad_shift) < 1e-3 and abs(pad_shift) < 1e-3
BOX = 40.0
integers = np.arange(-25, 26)
squares, counts = np.unique(integers[:, None]**2 + integers[None, :]**2,
                            return_counts=True)
q_box = KIN * (2 * np.pi / BOX)**2 * squares
keep = q_box < RIGHT[0] * RIGHT[1]
_, edge, mass = profiles["low"]
t_box = scatter(edge, mass, q_box[keep][:, None, None])[0]
g_box = 2 * QE**2 / const.h * np.sum(counts[keep] * t_box) / BOX**2 * 1e14
assert abs(g_box / g_low - 1) < 2e-3

# origin of the contrast
assert ratio > 1
same = [conductance(electrostatics(s * POL, left=LEFT, right=LEFT),
                    left=LEFT, right=LEFT) for s in (1, -1)]
assert abs(same[0] / same[1] - 1) < 1e-4
exponent = {}
for name, (x, edge, mass) in profiles.items():
    film = (x > 0) & (x < THICK)
    exponent[name] = 2 * STEP * np.sum(np.sqrt(MASS_F * edge[film] / KIN))
wkb_ratio = np.exp(exponent["high"] - exponent["low"])
normal_ratio = single["low"][0] / single["high"][0]
assert 0.5 < np.log(wkb_ratio) / np.log(normal_ratio) < 1.5

# sizes of neglected effects
kt = const.k * TEMP / QE
thermal = {}
for name, (_, edge, mass) in profiles.items():
    thermal[name] = PREF * sum(channel_sum(edge, mass, energy=kt * s)
                               / (4 * np.cosh(s / 2)**2) for s in range(-14, 15))
assert abs(current(POL, 1e-3, 4) / (1e-3 * g_low) - 1) < 0.02
j_low, j_high = current(POL, READ, 8), current(-POL, READ, 8)
nonlinear = [conductance(nonlinear_fields(s * POL)) for s in (1, -1)]
s_test, terms = 0.3, np.arange(1, 20001)
image_sum = -2 * (1 / (2 * s_test) + np.sum(terms / (terms**2 - s_test**2) - 1 / terms))
assert abs(image_sum - digamma(s_test) - digamma(1 - s_test) - 2 * np.euler_gamma) < 1e-6
image, two_band = [], []
for name in ("low", "high"):
    x, edge, mass = profiles[name]
    film = (x > 0) & (x < THICK)
    s = x[film] / THICK
    lowered, franz = edge.copy(), edge.copy()
    lowered[film] += (QE * 1e9 / (16 * np.pi * EPS0 * EPS_FAST * THICK)
                      * (digamma(s) + digamma(1 - s) + 2 * np.euler_gamma))
    lowered[film] = np.maximum(lowered[film], 0.0)
    franz[film] *= 1 - edge[film] / GAP
    image.append(PREF * channel_sum(lowered, mass))
    two_band.append(PREF * channel_sum(franz, mass))


def film_field(pol, bias=0.0):
    return (electrostatics(pol, bias)[0] - pol) / (EPS_F * EPS0) * 1e-8


depolarising = abs(film_field(POL))
largest = max(abs(film_field(s * POL, READ)) for s in (1, -1))

print(f"film: {THICK} nm, barrier {BARRIER} eV, mass {MASS_F} m_e, permittivity {EPS_F}")
print(f"polarisation: {POL * 100:.1f} uC/cm2; mesh step {STEP} nm")
for label, el in (("left TiN-like", LEFT), ("right oxide", RIGHT)):
    print(f"{label}: E_F {el[0]} eV, mass {el[1]} m_e, permittivity {el[2]}")
    print(f"  density {density(el) * 1e-6:.3e} cm^-3, screening {screening_length(el):.4f} nm")
print(f"screening charge D: {low[0] * 100:.3f} uC/cm2")
print(f"interface shifts, P right: left +{low[1]:.4f} eV, right {-low[2]:.4f} eV")
for name, f in (("low", low), ("high", high)):
    print(f"{name}-resistance mean barrier: {BARRIER + (f[1] - f[2]) / 2:.4f} eV")
    print(f"  T at k=0: {single[name][0]:.5e}; |R+T-1|: {single[name][2]:.1e}")
print(f"max relative error of T against full inversion: {inversion_error:.1e}")
print(f"max relative error of T against 40-digit 1-R: {precise_error:.1e}")
print(f"at {ABOVE} eV, step {COARSE} nm: T {clear[0][0]:.6f}, R {clear[1][0]:.6f}")
print(f"  |R+T-1|: {abs(clear[0][0] + clear[1][0] - 1):.1e}")
print(f"with loss {LOSS} eV: 1-R-T {missing:.6f}, absorbed {absorbed:.6f}")
print(f"two domains at {ABOVE} eV: total T {domain[0][0]:.6f}, full {domain_full:.6f}")
print(f"  left: R {domain[1][0]:.6f}, open channels {domain[3][0]}")
print(f"  right: R {domain[2][0]:.6f}, open channels {domain[4][0]} of {WIDTH}")
print(f"rectangular barrier, q={Q_TEST} eV: T mesh limit {rect_limit:.5e}")
print(f"  analytic T {rect_exact:.5e}")
print(f"low state: G/A {g_low:.4e} S/cm2, RA {1 / g_low:.4e} ohm cm2")
print(f"high state: G/A {g_high:.4e} S/cm2, RA {1 / g_high:.4e} ohm cm2")
print(f"resistance ratio high/low: {ratio:.4f}")
print(f"G/A low from {BOX:.0f} nm box sum: {g_box:.4e} S/cm2")
print(f"halved mesh: largest G shift {100 * mesh_shift:.3f} %, ratio {100 * ratio_shift:.3f} %")
print(f"doubled quadrature: G shift {100 * quad_shift:.1e} %")
print(f"doubled electrode regions: G shift {100 * pad_shift:.1e} %")
print(f"ratio at k=0: full {normal_ratio:.4f}, WKB exponent alone {wkb_ratio:.4f}")
print(f"ratio with two TiN-like electrodes: {same[0] / same[1]:.6f}")
print("neglected effects (G factor low, G factor high, resistance ratio):")
for label, pair in ((f"{TEMP:.0f} K", (thermal["low"], thermal["high"])),
                    (f"{READ} V read", (j_low / READ, j_high / READ)),
                    ("nonlinear screening", nonlinear),
                    ("image force", image), ("two-band decay", two_band)):
    print(f"  {label}: {pair[0] / g_low:.4g}, {pair[1] / g_high:.4g}, {pair[0] / pair[1]:.4f}")
print(f"current at {READ} V: low {j_low:.3e}, high {j_high:.3e} A/cm2")
print(f"oxide gap {GAP} eV, fast permittivity {EPS_FAST} (rough)")
print(f"depolarising field: {depolarising:.3f} MV/cm; rough coercive {COERCIVE} MV/cm")
print(f"largest film field at read: {largest:.3f} MV/cm; rough breakdown {BREAKDOWN} MV/cm")
print("no test failed")
```

Printed output:

```
film: 4.0 nm, barrier 2.0 eV, mass 0.2 m_e, permittivity 30.0
polarisation: 7.0 uC/cm2; mesh step 0.025 nm
left TiN-like: E_F 5.0 eV, mass 1.0 m_e, permittivity 5.0
  density 5.077e+22 cm^-3, screening 0.1347 nm
right oxide: E_F 1.0 eV, mass 0.4 m_e, permittivity 9.0
  density 1.149e+21 cm^-3, screening 0.5372 nm
screening charge D: 4.243 uC/cm2
interface shifts, P right: left +0.1291 eV, right -0.2861 eV
low-resistance mean barrier: 1.9215 eV
  T at k=0: 3.18620e-11; |R+T-1|: 7.5e-15
high-resistance mean barrier: 2.0785 eV
  T at k=0: 8.79491e-12; |R+T-1|: 2.2e-16
max relative error of T against full inversion: 9.3e-14
max relative error of T against 40-digit 1-R: 6.6e-14
at 2.6 eV, step 0.1 nm: T 0.675297, R 0.324703
  |R+T-1|: 1.1e-15
with loss 0.02 eV: 1-R-T 0.357845, absorbed 0.357845
two domains at 2.6 eV: total T 0.752986, full 0.752986
  left: R 5.247014, open channels 6
  right: R 4.247014, open channels 5 of 6
rectangular barrier, q=0.1 eV: T mesh limit 6.28299e-13
  analytic T 6.28317e-13
low state: G/A 1.5378e-02 S/cm2, RA 6.5029e+01 ohm cm2
high state: G/A 4.2624e-03 S/cm2, RA 2.3461e+02 ohm cm2
resistance ratio high/low: 3.6078
G/A low from 40 nm box sum: 1.5378e-02 S/cm2
halved mesh: largest G shift 0.985 %, ratio 0.033 %
doubled quadrature: G shift -1.6e-06 %
doubled electrode regions: G shift -2.8e-06 %
ratio at k=0: full 3.6228, WKB exponent alone 2.7698
ratio with two TiN-like electrodes: 1.000000
neglected effects (G factor low, G factor high, resistance ratio):
  300 K: 1.055, 1.056, 3.6025
  0.1 V read: 0.9764, 0.9836, 3.5815
  nonlinear screening: 0.9801, 0.9754, 3.6253
  image force: 4.789, 4.829, 3.5780
  two-band decay: 129.8, 266.8, 1.7549
current at 0.1 V: low 1.502e-03, high 4.192e-04 A/cm2
oxide gap 5.5 eV, fast permittivity 4.5 (rough)
depolarising field: 1.038 MV/cm; rough coercive 1.5 MV/cm
largest film field at read: 1.189 MV/cm; rough breakdown 4.5 MV/cm
no test failed
```
